**Fermi-Dirac and Boltzmann capacitance of an n-type ZnO electrode**

The program computes the space-charge capacitances $C_{FD}$ and $C_B$ and finds the band bending at which $C_B=1.1\,C_{FD}$, with donor density $N_D$ and band bending equal in both models. Here $N_c$ is the effective density of states of the conduction band. The program asserts that its Fermi integrals agree with polylogarithms, and that the closed capacitance and charge formulas agree with a finite-difference solution of Poisson's equation. It also asserts that the ten-percent ratio is unchanged when the permittivity is doubled, and tests the doping threshold and the light-doping law. The output places the ten-percent point at 71.6 meV in accumulation for $N_D=10^{17}$ cm$^{-3}$, and at $-31.2$ meV, in depletion, for $10^{19}$ cm$^{-3}$. An accumulation root requires $N_D/N_c$ below about 0.60. A hard-wall subband calculation lowers the capacitance of the lighter electrode by 40% at 71.6 meV and reduces the Boltzmann error there to about 2%, so the value of 71.6 meV holds only in the local-density model, and there only with exchange left out and all donors ionised.

## Verification by program

```python
"""Accumulation capacitance of n-type ZnO: Fermi-Dirac against Boltzmann.

Result under test, for band bending v (in kT, positive in accumulation):
  C_FD = q |n_s - N_D| sqrt(eps / (2 kT G)),
  G = Nc [F_3/2(eta_s) - F_3/2(eta_b)] - N_D v,   eta_s = eta_b + v,
  C_B = (eps/L_D) |exp(v)-1| / sqrt(2 (exp(v)-1-v)).
The ten-percent point is C_B = 1.1 C_FD at equal v and equal N_D.
It lies in accumulation only if r = N_D/Nc is below a threshold.
eta = (Fermi level - band edge)/kT; F_j = normalised Fermi integrals;
n_s = surface density; L_D = Debye length of the Boltzmann model.
Lengths are in nm and densities in nm^-3 unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

TEMP, MASS, EPS_R = 298.15, 0.28, 8.5
ND_LIGHT, ND_HEAVY = 1e-4, 1e-2          # 1e17 and 1e19 cm^-3
HELMHOLTZ = 15.0                         # uF/cm2, rough
DONOR_DEPTH = 0.050                      # eV, rough
NONPARABOLIC = 0.20                      # 1/eV, rough
KT = sc.k * TEMP / sc.e                  # eV
STEP = 0.05
T = STEP * np.arange(1, 201)             # square root of energy/kT


def thermal_length(temp=TEMP, mass=MASS):
    """hbar / sqrt(2 m kT) in nm."""
    return 1e9 * sc.hbar / np.sqrt(2 * mass * sc.m_e * sc.k * temp)


def band_density(temp=TEMP, mass=MASS):
    """Effective density of states of the conduction band."""
    return 2 / ((4 * np.pi) ** 1.5 * thermal_length(temp, mass) ** 3)


LAM, NC = thermal_length(), band_density()


def fermi_sums(eta, a=0.0):
    """Density, its eta-integral and its eta-derivative, in units of Nc.
    a = non-parabolicity times kT; a = 0 gives F_1/2, F_3/2, F_-1/2."""
    eta = np.atleast_1d(np.asarray(eta, float))
    occ = expit(eta[:, None] - T**2)
    gam = T**2 * (1 + a * T**2)
    weight = STEP * 4 * T / np.sqrt(np.pi)
    dos = weight * np.sqrt(gam) * (1 + 2 * a * T**2)
    return (occ @ dos, occ @ (weight * 2 / 3 * gam**1.5),
            (occ * (1 - occ)) @ dos)


def net_terms(eta, r, a=0.0, depth=None):
    """Electrons minus ionised donors, its integral and derivative, / Nc.
    depth = donor depth in kT, or None for full ionisation."""
    eta = np.atleast_1d(np.asarray(eta, float))
    n, integral, dn = fermi_sums(eta, a)
    if depth is None:
        return n - r, integral - r * eta, dn
    y = eta + depth + np.log(2)
    ion = expit(-y)
    return (n - r * ion, integral + r * np.logaddexp(0, -y),
            dn + r * ion * (1 - ion))


def bulk_level(r, a=0.0, depth=None):
    return brentq(lambda e: net_terms(e, r, a, depth)[0][0], -25, 25,
                  xtol=1e-13)


def cap_fermi(v, r, a=0.0, depth=None):
    """C_FD in units of eps/L_D."""
    eta_b = bulk_level(r, a, depth)
    rho, integral, _ = net_terms(eta_b + np.atleast_1d(v), r, a, depth)
    g = integral - net_terms(eta_b, r, a, depth)[1][0]
    return np.abs(rho) / np.sqrt(2 * r * g)


def cap_boltz(v):
    """C_B in units of eps/L_D."""
    v = np.atleast_1d(np.asarray(v, float))
    return np.abs(np.expm1(v)) / np.sqrt(2 * (np.expm1(v) - v))


def ratio(v, r):
    return cap_boltz(v) / cap_fermi(v, r)


def flat_ratio(r):
    return np.sqrt(r / fermi_sums(bulk_level(r))[2][0])


def crossing(r, low=0.01, high=30.0):
    return brentq(lambda v: ratio(v, r)[0] - 1.1, low, high)


def coupling(eps_r=EPS_R):
    """q^2/(eps kT) in nm."""
    return 1e9 * sc.e / (eps_r * sc.epsilon_0 * KT)


def cap_unit(nd):
    """eps/L_D in uF/cm2."""
    return EPS_R * sc.epsilon_0 * 1e11 * np.sqrt(coupling() * nd)


def slope_fermi(v, r):
    """Magnitude of the surface gradient of v, per nm."""
    eta_b = bulk_level(r)
    g = net_terms(eta_b + v, r)[1][0] - net_terms(eta_b, r)[1][0]
    return np.sqrt(2 * coupling() * NC * g)


# ---- independent road: Poisson equation on a grid -----------------------
POINTS, H = 320, 0.25


def poisson(net, v_surf, start, kappa, h):
    """Newton solution of v'' = kappa*net(v), zero gradient at far end."""
    v = start.copy()
    for _ in range(100):
        rho, drho = net(v)
        left = np.r_[v_surf, v[:-1]]
        right = np.r_[v[1:], v[-1]]
        residual = (left - 2 * v + right) / h**2 - kappa * rho
        band = np.full((3, v.size), 1 / h**2)
        band[1] = -2 / h**2 - kappa * drho
        band[1, -1] += 1 / h**2
        change = solve_banded((1, 1), band, -residual)
        v += change
        if np.max(np.abs(change)) < 1e-9:
            return v
    raise AssertionError("Poisson iteration did not converge")


def fermi_net(nd, a=0.0, depth=None):
    eta_b = bulk_level(nd / NC, a, depth)

    def net(v):
        rho, _, drho = net_terms(eta_b + v, nd / NC, a, depth)
        return NC * rho, NC * drho
    return net


def boltz_net(nd):
    return lambda v: (nd * np.expm1(v), nd * np.exp(v))


def direct_slope(v_surf, net, nd, eps_r=EPS_R, h=H):
    kappa = coupling(eps_r)
    x = h * np.arange(1, POINTS + 1)
    start = v_surf * np.exp(-x * np.sqrt(kappa * nd))
    v = poisson(net, v_surf, start, kappa, h)
    rho0 = net(np.array([v_surf]))[0][0]
    return (v_surf - v[0]) / h + h / 2 * kappa * rho0


def direct_cap(v_surf, net, nd, eps_r=EPS_R, h=H):
    """Capacitance in uF/cm2 from two solutions of Poisson's equation."""
    d = 0.02
    change = (direct_slope(v_surf + d, net, nd, eps_r, h)
              - direct_slope(v_surf - d, net, nd, eps_r, h)) / (2 * d)
    return eps_r * sc.epsilon_0 * 1e11 * change


# ---- confinement: self-consistent subbands at a hard wall ---------------
X = H * np.arange(1, POINTS + 1)


def subbands(v):
    """Energies in kT and densities of states per subband on the grid."""
    hop = (LAM / H) ** 2
    diag = 2 * hop - v
    diag[-1] -= hop
    energy, psi = eigh_tridiagonal(diag, np.full(POINTS - 1, -hop))
    keep = energy < 32
    return energy[keep], psi[:, keep] ** 2 / (H * 2 * np.pi * LAM**2)


def quantum_slope(v_surf, nd, fermi):
    eta_b = bulk_level(nd / NC) if fermi else np.log(nd / NC)
    kappa = coupling()
    v = v_surf * np.exp(-X * np.sqrt(kappa * nd))
    for _ in range(100):
        energy, weight = subbands(v)
        old = v.copy()

        def net(w):
            z = eta_b - energy[None, :] + (w - old)[:, None]
            if fermi:
                fill, dfill = np.logaddexp(0, z), expit(z)
            else:
                fill = dfill = np.exp(z)
            return (weight * fill).sum(1) - nd, (weight * dfill).sum(1)
        v = poisson(net, v_surf, old, kappa, H)
        if np.max(np.abs(v - old)) < 1e-7:
            return (v_surf - v[0]) / H - H / 2 * kappa * nd
    raise AssertionError("subband iteration did not converge")


def quantum_cap(v_surf, nd, fermi):
    d = 0.05
    change = (quantum_slope(v_surf + d, nd, fermi)
              - quantum_slope(v_surf - d, nd, fermi)) / (2 * d)
    return EPS_R * sc.epsilon_0 * 1e11 * change


# ---- thermal exchange ---------------------------------------------------
COULOMB = 1e9 * sc.e / (4 * np.pi * EPS_R * sc.epsilon_0)   # eV nm


def exchange_shift(eta):
    """Exchange part of the chemical potential at fixed density, eV."""
    return -COULOMB * fermi_sums(eta)[2][0] / (2 * np.sqrt(np.pi) * LAM)


def exchange_energy(eta):
    """Exchange energy density from the one-particle density matrix."""
    dist = 0.1 * np.arange(1, 601)
    k = T / LAM
    wave = np.sinc(np.outer(dist, k) / np.pi)
    matrix = wave @ (k**2 * expit(eta - T**2)) * STEP / LAM / np.pi**2
    return -np.pi * COULOMB * np.sum(dist * matrix**2) * 0.1


# ======================= tests and main results ==========================
for eta in (-3.0, -0.8, 2.0):
    for order, value in zip((1.5, 2.5, 0.5), fermi_sums(eta)):
        exact = float(mp.re(-mp.polylog(order, -mp.exp(eta))))
        assert abs(value[0] / exact - 1) < 1e-9

r_light, r_heavy = ND_LIGHT / NC, ND_HEAVY / NC
v_star = crossing(r_light)
eta_light, eta_heavy = bulk_level(r_light), bulk_level(r_heavy)
eta_s = eta_light + v_star
c_star = cap_unit(ND_LIGHT) * cap_fermi(v_star, r_light)[0]
c_star_b = cap_unit(ND_LIGHT) * cap_boltz(v_star)[0]

# closed capacitance and charge against the grid solution
for v in (v_star, 5.0):
    closed = cap_unit(ND_LIGHT) * cap_fermi(v, r_light)[0]
    net = fermi_net(ND_LIGHT)
    assert abs(direct_cap(v, net, ND_LIGHT, h=0.2) / closed - 1) < 6e-3
    slope = direct_slope(v, net, ND_LIGHT, h=0.2)
    assert abs(slope / slope_fermi(v, r_light) - 1) < 6e-3

# the ten-percent point does not move with the permittivity
for eps_r in (EPS_R, 2 * EPS_R):
    pair = [direct_cap(v_star, f(ND_LIGHT), ND_LIGHT, eps_r)
            for f in (boltz_net, fermi_net)]
    assert abs(pair[0] / pair[1] - 1.1) < 2e-3

# the ratio rises through accumulation, so the root there is unique
scan = np.linspace(0.1, 12, 80)
for r in (1e-4, 1e-2, 0.1, 0.5, 1.0, 3.0):
    assert np.all(np.diff(ratio(scan, r)) > 0)

# doping threshold, and the statement for a degenerate bulk
r_limit = brentq(lambda r: flat_ratio(r) - 1.1, 0.01, 3)
assert 0 < crossing(0.97 * r_limit, 1e-2) < 0.5
assert ratio(0.01, 1.03 * r_limit)[0] > 1.1
r_edge = fermi_sums(0.0)[0][0]
assert r_edge > r_limit and flat_ratio(r_edge) > 1.1
assert np.all(np.diff([flat_ratio(r) for r in
                       np.geomspace(1e-3, 20, 40)]) > 0)

# light-doping law
eta_inf = brentq(lambda e: np.exp(e) * fermi_sums(e)[1][0]
                 / fermi_sums(e)[0][0] ** 2 - 1.21, -5, 2)
assert abs(crossing(1e-5) - np.log(1e5) - eta_inf) < 2e-3
v_law = eta_inf - np.log(r_light)

# degenerate bulk: the ten-percent point is in depletion
v_heavy = crossing(r_heavy, -3.0, -0.01)
deep = ratio(np.linspace(-40, v_heavy - 0.01, 500), r_heavy)
assert deep.min() > 0.9 and deep.max() < 1.1
pair = [direct_cap(v_heavy, f(ND_HEAVY), ND_HEAVY, h=0.05)
        for f in (boltz_net, fermi_net)]
assert abs(pair[0] / pair[1] - 1.1) < 3e-3

# neglected effects
a_np, depth = NONPARABOLIC * KT, DONOR_DEPTH / KT
c_np = cap_unit(ND_LIGHT) * cap_fermi(v_star, r_light, a_np)[0]
c_don = cap_unit(ND_LIGHT) * cap_fermi(v_star, r_light, 0.0, depth)[0]
for closed, net in ((c_np, fermi_net(ND_LIGHT, a_np)),
                    (c_don, fermi_net(ND_LIGHT, 0.0, depth))):
    assert abs(direct_cap(v_star, net, ND_LIGHT) / closed - 1) < 3e-3
ionised = fermi_sums(bulk_level(r_light, 0.0, depth))[0][0] / r_light

energy, weight = subbands(np.zeros(POINTS))
profile = (weight * np.exp(-energy)).sum(1) / NC
near = X < 40
assert np.max(np.abs(profile - 1 + np.exp(-(X / LAM) ** 2))[near]) < 5e-3
cq = [[quantum_cap(v, ND_LIGHT, f) for f in (True, False)]
      for v in (v_star, v_star + 1)]
assert cq[0][0] < c_star

d = 0.01
numeric = ((exchange_energy(eta_s + d) - exchange_energy(eta_s - d))
           / (2 * d) / (NC * fermi_sums(eta_s)[2][0]))
assert abs(numeric / exchange_shift(eta_s) - 1) < 2e-3

hot = 333.15
v_hot = crossing(ND_LIGHT / band_density(hot))
v_mass = crossing(ND_LIGHT / band_density(TEMP, 0.24))
field = KT * slope_fermi(v_star, r_light)                # V/nm
charge = EPS_R * sc.epsilon_0 * field * 1e9 * 100        # uC/cm2


def series(c):
    return c * HELMHOLTZ / (c + HELMHOLTZ)


# ============================ output =====================================
mev = 1000 * KT
print(f"Temperature {TEMP} K, kT = {mev:.3f} meV")
print(f"Effective mass {MASS} m0, relative permittivity {EPS_R}")
print(f"Nc = {NC*1e21:.3e} cm^-3, thermal length = {LAM:.3f} nm")
print(f"Threshold N_D/Nc = {r_limit:.4f}")
print(f"Threshold N_D = {r_limit*NC*1e21:.3e} cm^-3")
print(f"N_D/Nc with Fermi level at band edge = {r_edge:.4f}")
print(f"Flat-band error there = {100*(flat_ratio(r_edge)-1):.2f} %")
print(f"Light-doping constant eta_inf = {eta_inf:.4f}")
print(f"LIGHT electrode N_D = {ND_LIGHT*1e21:.1e} cm^-3")
print(f" N_D/Nc = {r_light:.5f}, bulk eta = {eta_light:.4f}")
print(f" Debye length = {1/np.sqrt(coupling()*ND_LIGHT):.3f} nm")
print(f" eps/L_D = {cap_unit(ND_LIGHT):.4f} uF/cm2")
print(f" flat-band error = {100*(flat_ratio(r_light)-1):.3f} %")
print(f" ten-percent point v = {v_star:.4f} kT = {v_star*mev:.2f} meV")
print(f" light-doping law gives {v_law:.4f} kT = {v_law*mev:.2f} meV")
print(f" surface eta there = {eta_s:.4f}")
print(f" surface density = {NC*fermi_sums(eta_s)[0][0]*1e21:.3e} cm^-3")
print(f" Boltzmann density = {ND_LIGHT*np.exp(v_star)*1e21:.3e} cm^-3")
print(f" C_FD = {c_star:.4f}, C_B = {c_star_b:.4f} uF/cm2")
print(f" field = {10*field:.4f} MV/cm, charge = {charge:.4f} uC/cm2")
print("TABLE bending meV, C_FD uF/cm2, C_B uF/cm2, error %")
c0 = cap_unit(ND_LIGHT) / flat_ratio(r_light)
print(f" 0 {c0:.4f} {cap_unit(ND_LIGHT):.4f} "
      f"{100*(flat_ratio(r_light)-1):.2f}")
for bend in (50, 100, 150, 200, 300):
    v = bend / mev
    cf = cap_unit(ND_LIGHT) * cap_fermi(v, r_light)[0]
    cb = cap_unit(ND_LIGHT) * cap_boltz(v)[0]
    print(f" {bend} {cf:.4f} {cb:.4f} {100*(cb/cf-1):.2f}")
print(f"HEAVY electrode N_D = {ND_HEAVY*1e21:.1e} cm^-3")
print(f" N_D/Nc = {r_heavy:.4f}, bulk eta = {eta_heavy:.4f}")
c0 = cap_unit(ND_HEAVY) / flat_ratio(r_heavy)
print(f" flat band C_FD = {c0:.4f}, C_B = {cap_unit(ND_HEAVY):.4f} uF/cm2")
print(f" flat-band error = {100*(flat_ratio(r_heavy)-1):.2f} %")
print(f" ten-percent point = {v_heavy:.4f} kT = {v_heavy*mev:.2f} meV")
print(f" most negative error in depletion = {100*(deep.min()-1):.2f} %")
print("NEGLECTED EFFECTS, light electrode at its ten-percent point")
print(f" subbands: C = {cq[0][0]:.4f} uF/cm2, "
      f"change {100*(cq[0][0]/c_star-1):.1f} %")
print(f" Boltzmann error with subbands = {100*(cq[0][1]/cq[0][0]-1):.2f} %")
print(f" same, at {(v_star+1)*mev:.2f} meV = "
      f"{100*(cq[1][1]/cq[1][0]-1):.2f} %")
print(f" Helmholtz {HELMHOLTZ} uF/cm2: series C = {series(c_star):.4f}")
print(f" Boltzmann error of series C = "
      f"{100*(series(c_star_b)/series(c_star)-1):.2f} %")
print(f" Helmholtz voltage from charge = {1000*charge/HELMHOLTZ:.2f} mV")
print(f" donors {1000*DONOR_DEPTH:.0f} meV deep: ionised share "
      f"{ionised:.3f}, C change {100*(c_don/c_star-1):.2f} %")
print(f" non-parabolicity {NONPARABOLIC} /eV: C change "
      f"{100*(c_np/c_star-1):.2f} %")
print(f" exchange shift: surface {1000*exchange_shift(eta_s):.2f}, "
      f"bulk {1000*exchange_shift(eta_light):.2f} meV")
print(f" ten-percent point at {hot} K = {v_hot*1000*sc.k*hot/sc.e:.2f} meV")
print(f" ten-percent point for mass 0.24 m0 = {v_mass*mev:.2f} meV")
print("finished without a failed check")
```

Output:

```
Temperature 298.15 K, kT = 25.693 meV
Effective mass 0.28 m0, relative permittivity 8.5
Nc = 3.684e+18 cm^-3, thermal length = 2.301 nm
Threshold N_D/Nc = 0.6039
Threshold N_D = 2.225e+18 cm^-3
N_D/Nc with Fermi level at band edge = 0.7651
Flat-band error there = 12.47 %
Light-doping constant eta_inf = -0.8788
LIGHT electrode N_D = 1.0e+17 cm^-3
 N_D/Nc = 0.02715, bulk eta = -3.5969
 Debye length = 10.986 nm
 eps/L_D = 0.6851 uF/cm2
 flat-band error = 0.478 %
 ten-percent point v = 2.7854 kT = 71.56 meV
 light-doping law gives 2.7277 kT = 70.08 meV
 surface eta there = -0.8115
 surface density = 1.428e+18 cm^-3
 Boltzmann density = 1.621e+18 cm^-3
 C_FD = 1.9001, C_B = 2.0901 uF/cm2
 field = 0.1120 MV/cm, charge = 0.0843 uC/cm2
TABLE bending meV, C_FD uF/cm2, C_B uF/cm2, error %
 0 0.6818 0.6851 0.48
 50 1.3831 1.4436 4.38
 100 2.7613 3.5017 26.81
 150 4.2861 9.0383 110.88
 200 5.3678 23.7785 342.98
 300 6.6322 166.2512 2406.72
HEAVY electrode N_D = 1.0e+19 cm^-3
 N_D/Nc = 2.7147, bulk eta = 1.9247
 flat band C_FD = 4.9768, C_B = 6.8507 uF/cm2
 flat-band error = 37.65 %
 ten-percent point = -1.2146 kT = -31.21 meV
 most negative error in depletion = -4.95 %
NEGLECTED EFFECTS, light electrode at its ten-percent point
 subbands: C = 1.1358 uF/cm2, change -40.2 %
 Boltzmann error with subbands = 2.15 %
 same, at 97.26 meV = 3.34 %
 Helmholtz 15.0 uF/cm2: series C = 1.6864
 Boltzmann error of series C = 8.78 %
 Helmholtz voltage from charge = 5.62 mV
 donors 50 meV deep: ionised share 0.772, C change -9.56 %
 non-parabolicity 0.2 /eV: C change 0.25 %
 exchange shift: surface -7.09, bulk -0.56 meV
 ten-percent point at 333.15 K = 84.56 meV
 ten-percent point for mass 0.24 m0 = 65.87 meV
finished without a failed check
```
